Constraint counting with singly coordinated atoms in three-dimensional networks, part 2

A covalent glass is modelled as a connected network of N atoms in three dimensions. Springs hold all bond lengths and all angles between bonds at a common atom; torsions and non-bonded forces are omitted. The question is whether these constraints leave floppy modes, internal motions of zero frequency. Coordination numbers and balances are dimensionless.

The mean number of bonds per atom is ⟨r⟩. N₁ atoms are terminal, with one bond, and f₁ = N₁/N. In generic geometry an atom with r ≥ 2 bonds has 2r − 3 independent angular constraints and a terminal atom has none, hence the corrections N₁ and f₁ below. With Z zero modes and S redundant constraints, the balance of freedoms minus constraints is F = Z − S. Part (c) found, for the whole network,

F = 6N − (5/2)N⟨r⟩ − N₁,

⟨r⟩c = 2.4 − 0.4f₁.

The carbon atom of a methyl group and the oxygen atom of a hydroxyl group are rotor hosts. Their number is N_t, and f_t = N_t/N. Stripping the side groups leaves the backbone, for which part (g) found

F_b = F − N_t = 6N − (5/2)N⟨r⟩ − N₁ − N_t,

⟨r⟩_b = 2.4 − 0.4(f₁ + f_t).

Both thresholds are mean-field values for large networks, at zero balance. A free cluster keeps six rigid motions, which shift an onset without redundancy by −2.4/N.

Below, ω is angular frequency, T temperature, k_B Boltzmann's constant, ħ the reduced Planck constant, I the methyl group's moment of inertia about its axis, and m_H and m_C are atomic masses.

The numerical output at the end also lists earlier tests: a random tree (a network without rings), and rigidity onsets in a ring network of threefold nodes linked through twofold atoms, without hydrogen, with terminal atoms, or with methyl groups.

**(h) Apply the count to a methyl-bearing organosilicate with composition SiO_(4−x)/2(CH₃)ₓ.**

Let every silicon atom have four bonds, every carbon atom four, every oxygen atom two and every hydrogen atom one. Each oxygen atom bridges two silicon atoms, and each methyl group is attached to silicon. The average number of methyl groups per silicon is x, and every silicon atom keeps at least two bridges.

Per silicon atom, the number of atoms is

n = 1 + x + (4 − x)/2 + 3x = 3 + 3.5x.

The sum of coordinations is

4 + 4x + 2(4 − x)/2 + 3x = 8 + 6x.

There are 3x terminal atoms. The balance per silicon atom is therefore

F_Si = 6(3 + 3.5x) − (5/2)(8 + 6x) − 3x

  = 18 + 21x − 20 − 15x − 3x

  = −2 + 3x.

There are x methyl rotors per silicon atom. Removing them from the balance gives

F_b,Si = −2 + 2x.

The whole balance vanishes at x = 2/3 and the backbone balance at x = 1. Between these compositions the total count is positive although the backbone is still overconstrained. The positive total comes from methyl torsions.

Choose x = 0.5. Then n = 4.75, and the composition in atomic per cent is 21.05 Si, 10.53 C, 36.84 O and 31.58 H. The mean coordination is

⟨r⟩ = (8 + 3)/4.75 = 2.3158.

With f₁ = 1.5/4.75 = 0.3158, the threshold for the whole network is

⟨r⟩c = 2.4 − 0.4·0.3158 = 2.2737.

The film lies above it. The balance per silicon is −2 + 1.5 = −0.5, and per atom −0.5/4.75 = −0.1053. If the term f₁ were omitted, the balance per atom would be

6 − (5/2)·2.3158 = 0.2105,

and the film would be classed as floppy. Within this model, the treatment of terminal atoms decides the sign.

For the backbone, f_t = 0.5/4.75 = 0.1053 and

⟨r⟩_b = 2.2737 − 0.4·0.1053 = 2.2316.

Its balance is −1 per silicon atom, which is further into the overconstrained region than the whole balance.

An explicit cluster with this composition had 16 silicon atoms, eight methyl groups and 76 atoms in all. It had 14 zero modes: six rigid motions and eight methyl torsions. Its balance is 16·(−0.5) = −8, so it has S = 14 − (−8) = 22 redundant constraints.

**(i) What changes if the angle at the bridging oxygen atom is too soft to count?**

The Si–O–Si angle is much softer than the angles at silicon. If it is released completely, one constraint is lost for each bridging oxygen atom. If such atoms make up a fraction f_O of all atoms, the backbone balance per atom increases by f_O:

F_b/N = 6 − (5/2)⟨r⟩ − f₁ − f_t + f_O.

Solving for zero gives the new backbone threshold,

⟨r⟩_b,soft = 2.4 − 0.4(f₁ + f_t) + 0.4f_O.

For the film, f_O = 0.3684, and the threshold rises from 2.2316 to 2.3789. The film's coordination of 2.3158 is now below it. Per silicon atom there are (4 − x)/2 = 1.75 oxygen atoms, so the balance changes as

−1 + 1.75 = +0.75.

The verdict for the backbone is reversed. This neglected effect is larger than the margin by which the film was overconstrained.

For general x, the balance with released oxygen angles is

F_b,Si = −2 + 2x + (4 − x)/2 = 1.5x.

At x = 0, a fully bridged silica network is then balanced. Each methyl group that replaces half a bridge moves the backbone into the floppy region.

The choice between active and released angles need not be the same at every oxygen atom. Let a fraction p of them remain active. The balance becomes

F_b,Si = 1.5x − p(4 − x)/2.

It vanishes at

p = 3x/(4 − x).

For x = 0.5 this is p = 1.5/3.5 = 0.4286. In the mean-field bulk count, at least about 43% of the oxygen angles must act as constraints to avoid a positive backbone balance.

The explicit cluster shows the same bookkeeping, with its rigid motions retained. Releasing all 28 oxygen angles raises Z from 14 to 20. The backbone has 16·0.75 = 12 zero modes, of which six are rigid motions, and the methyl groups add eight. Keeping 0, 2, 4, 6 or 8 oxygen angles, spread over the cluster, gave 20, 18, 16, 14 and 14 zero modes. The internal backbone modes disappear when six angles are kept, because a free cluster is isostatic at F_b = 6. The bulk condition F_b = 0 would correspond to 12 of the 28 angles.

A soft angle has a small stiffness rather than none. Let the oxygen-angle springs be multiplied by a small number ε. In a mode left free by all the hard constraints, the restoring energy comes from these weak springs and is proportional to ε. The kinetic energy does not contain ε. To leading order,

ω² ∝ ε,  ω ∝ √ε.

The six added modes should therefore form a soft group. A test lowered ε from 10⁻⁸ to 10⁻¹⁰, with masses and all other springs held fixed. The six frequencies fell by a factor of 10 to within 5%, while the next higher frequency changed by less than 5%. Such small ε values isolate the scaling law and do not represent the stiffness of a real oxygen angle.

**(j) What do silanol defects do to the backbone?**

Replace one Si–O–Si bridge by two Si–OH groups. Let h be the number of OH groups per silicon atom, with x held fixed. The number of bridging bonds per silicon atom is then

b = 4 − x − h.

After the side groups are stripped, the backbone has one silicon atom with b bonds on average and b/2 oxygen atoms with two bonds each. If all oxygen angles are active,

F_b,Si = 6(1 + b/2) − (5/2)(b + b)

  = 6 + 3b − 5b

  = 6 − 2b.

Inserting b gives

F_b,Si = −2 + 2x + 2h.

Each OH group per silicon atom adds two backbone freedoms. For x = 0.5 the balance is −1 + 2h. It vanishes at h = 0.5, provided that every silicon atom still keeps at least two bridges. A smaller concentration, h = 0.05, changes the balance by 0.10, from −1 to −0.90. At that concentration silanol groups matter much less than the treatment of the oxygen angle.

The formula 6 − 2b also shows how cross-linking enters. With the oxygen angles active, one more bridging bond per silicon atom lowers the backbone balance by two. This is a statement about constraints and does not by itself give an elastic modulus.

**(k) Are the angles and methyl torsions of the example really either fixed or free?**

Consider first one harmonic angle with deviation θ and stiffness k_θ. In the classical limit, equipartition gives

½k_θ⟨θ²⟩ = ½k_BT,

so the root-mean-square spread is

σ = √(k_BT/k_θ).

Take the round model values 4.0 eV/rad² for a stiff angle and 0.4 eV/rad² for a soft one. At 300 K, k_BT = 25.85 meV. For the stiff angle,

σ = √(0.02585/4.0) = 0.0804 rad = 4.6°.

The soft angle has a spread of 14.6°. At 673 K the two values are 6.9° and 21.8°. The tenfold difference in stiffness gives a factor √10 in spread at either temperature. These classical values are a fair approximation for angles between heavier atoms, such as O–Si–O. With the stiff value, an isolated O–Si–O unit has a bending quantum of about 35 meV, and zero-point motion enlarges the spread by about 8% at 300 K and 2% at 673 K. For an H–C–H angle the vibrational quantum is well above k_BT, and zero-point motion makes the spread larger than the classical formula gives.

There is no sharp spread at which a constraint ceases to act. With the assumed stiffnesses the two types of angle are held to very different degrees, but the figures do not determine the active fraction p. At a spread of about 20° the harmonic, first-order description is itself only rough.

Now consider the rotation of a methyl group by an angle φ about a fixed axis. A threefold barrier V₀ gives

H = −B d²/dφ² + (V₀/2)(1 − cos 3φ),  B = ħ²/(2I).

For three hydrogen atoms at C–H distance d and tetrahedral angles, the distance of each from the axis is d√8/3. Thus

I = 3m_H(d√8/3)² = (8/3)m_H d².

With d = 0.109 nm, B = 0.6545 meV. The barrier is set to the round value V₀ = 70 meV.

Near a minimum, 1 − cos 3φ ≈ 9φ²/2. The potential is then (9V₀/4)φ² = ½κφ², with κ = 9V₀/2. The harmonic energy is

ħω = ħ√(κ/I) = √(2Bκ) = 3√(V₀B)

  = 3√(70·0.6545) meV = 20.31 meV.

Diagonalization in the full periodic barrier gives 18.70 meV, which is 8% below the harmonic value. Most of the difference comes from the next term of the cosine, −(27V₀/16)φ⁴. In the harmonic state with quantum number v,

⟨φ⁴⟩ = (B/ħω)²(6v² + 6v + 3).

Between v = 0 and v = 1 the bracket rises by 12. The first-order change of the excitation energy is

−(27V₀/16)·12·B²/(9V₀B) = −9B/4 = −1.47 meV.

Without intermediate rounding this gives 18.83 meV, close to the diagonalized value.

The torsion is therefore not a zero-frequency motion in this example. Its energy is comparable with k_BT at 300 K, and the barrier is 2.7 k_BT there. At 673 K, k_BT = 57.99 meV and the barrier is only 1.2 k_BT. Calling the rotor free is an idealization that becomes better with rising temperature. Tunnelling between the three minima splits the lowest level by 0.173 μeV. This value depends steeply on the assumed barrier, rising to 0.43 μeV at 60 meV and 1.1 μeV at 50 meV, but it remains negligible beside both thermal energies.

For comparison, a C–H stretch with the round stiffness k = 500 N/m and reduced mass μ = m_Hm_C/(m_H + m_C) has energy ħ√(k/μ) = 374.5 meV. The stretch and the torsion differ by a factor of 20. Where the scales are this far apart, the division into constraints and soft motions is clear. It is less clear for soft angles: near its minimum the torsion has the stiffness κ = 9V₀/2 = 0.315 eV/rad², close to the 0.4 eV/rad² assumed above for a soft angle.

If the methyl torsion were counted as held, the whole balance at x = 0.5 would fall from −0.5 to −1 per silicon atom. The backbone balance would remain −1, because the rotors have already been removed from it.

**Relation to real films.** The composition is roughly that of a dense carbon-doped oxide used as a low-permittivity interlayer dielectric, and 673 K is a typical order of processing temperature. Real films may also contain Si–H bonds, carbon bridges, silanol groups and pores. The assumption with the largest effect sized here is that the oxygen angle is as good a constraint as the others. Releasing it moves the backbone balance from −1 to +0.75 per silicon atom. The corrected threshold is thus a sound count for the stated constraints, but it cannot by itself settle whether a particular film is rigid. The active oxygen angles must be known, and pore geometry, spatial fluctuations and internal stress require a calculation beyond mean coordination. The computed values are collected in the numerical output below.

Computed results

```
Angular constraints for r = 1 to 5: [0, 1, 3, 5, 7]
Last random tree: 40 atoms, 19 interior torsions
Last random tree: 25 zero modes
Onset, no H: N = 41, f1 = 0.0000
  last rigid <r> = 2.3415, bulk formula = 2.4000
Onset, H on nodes: N = 55, f1 = 0.2545
  last rigid <r> = 2.2545, bulk formula = 2.2982
Onset, H on all: N = 109, f1 = 0.6239
  last rigid <r> = 2.1284, bulk formula = 2.1505
Onset, methyl: N = 97, f1 = 0.4330
  last rigid <r> = 2.1443, bulk formula = 2.1691
Film: methyl groups per Si x = 0.50
Film: Si content = 21.05 at.%
Film: C content = 10.53 at.%
Film: O content = 36.84 at.%
Film: H content = 31.58 at.%
Film: atoms per Si = 4.750
Film: mean coordination = 2.3158
Film: corrected whole threshold = 2.2737
Film: backbone threshold = 2.2316
Uncorrected balance per atom = 0.2105
Corrected balance per atom = -0.1053
Whole balance per Si = -0.500
Backbone balance per Si = -1.000
Whole balance vanishes at x = 0.6667
Backbone balance vanishes at x = 1.0000
Test film: 76 atoms, 14 zero modes
Test film, O angles free: 20 zero modes
Backbone balance per Si, O angles free = 0.750
Backbone threshold, O angles free = 2.3789
Critical active fraction of O angles = 0.4286
Critical OH groups per Si = 0.500
Backbone change for 0.05 OH per Si = 0.100
Angle spread, 300 K, 4.0 eV/rad^2 = 4.61 deg
Angle spread, 300 K, 0.4 eV/rad^2 = 14.57 deg
Angle spread, 673 K, 4.0 eV/rad^2 = 6.90 deg
Angle spread, 673 K, 0.4 eV/rad^2 = 21.82 deg
Methyl barrier = 70.0 meV
C-H length = 0.109 nm
Methyl rotational constant = 0.6545 meV
Methyl torsion, harmonic = 20.31 meV
Methyl torsion, diagonalized = 18.70 meV
Methyl tunnelling splitting = 0.173 micro-eV
C-H stretch stiffness = 500 N/m
C-H stretch energy = 374.5 meV
kT at 300 K = 25.85 meV
kT at 673 K = 57.99 meV
```
